# Bound and free neutron scattering lengths, and the proton cross-section: a numerical check

```python
"""
Result under test: a nucleus of mass M = A*m has bound scattering length
b = a*(A+1)/A, with a the free length. In a harmonic well (quantum hw, ground
state) its neutron scattering cross-section goes from sigma_b = 4*pi*b^2 at E << hw
to sigma_b*(A/(A+1))^2 at E >> hw.
Symbols: m neutron mass, mu reduced mass, eps = E/hw, N number of quanta
excited, x = hbar*Q^2/(2*M*omega), Q wave-vector transfer.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammainc, gammaincc, factorial


def free_ratio(A):
    return (A / (A + 1.0))**2


def channel_ratios(eps, A):
    """sigma_N/sigma_b for every open channel, from the derived formula."""
    N = np.arange(int(np.floor(eps)) + 1)
    root = np.sqrt(np.maximum(eps - N, 0.0))
    x_high = (np.sqrt(eps) + root)**2 / A
    x_low = (np.sqrt(eps) - root)**2 / A
    return A / (4 * eps) * (gammainc(N + 1, x_high) - gammainc(N + 1, x_low))


def total_ratio(eps, A):
    return channel_ratios(eps, A).sum()


# ---- Strong square well in a trap: is the contact coupling 2*pi*b/m right?
# Units hbar = mu = omega = 1; both particles have the same trap frequency.
WELL_PHASE = 2.0      # interior wave number times well radius: a strong well


def well_length(phase, radius):
    return radius * (1 - np.tan(phase) / phase)


def trapped_shift(radius):
    """Shift of the trap level that starts at 3/2, by matching wave functions.

    The well also holds a bound state far below this level. The trap is
    neglected inside the well, which limits the deviation to two digits.
    """
    z = mp.sqrt(2) * radius

    def mismatch(energy):
        kappa = np.sqrt((WELL_PHASE / radius)**2 + 2 * (energy - 1.5))
        D = mp.pcfd(energy - 0.5, z)
        slope = mp.sqrt(2) * (z / 2 * D - mp.pcfd(energy + 0.5, z))
        return float(kappa / np.tan(kappa * radius) * D - slope)

    return brentq(mismatch, 1.5, 1.52, xtol=1e-14) - 1.5


def contact_shift(a, A):
    """First-order shift from the coupling 2*pi*b/m and laboratory densities."""
    m, M = (1 + A) / A, 1 + A
    b = a * (A + 1) / A

    def overlap(r):
        neutron = (m / np.pi)**1.5 * np.exp(-m * r * r)
        nucleus = (M / np.pi)**1.5 * np.exp(-M * r * r)
        return 4 * np.pi * r * r * neutron * nucleus

    return 2 * np.pi * b / m * quad(overlap, 0, 12)[0]


radius = 0.002
a_well = well_length(WELL_PHASE, radius)
shift_full = trapped_shift(radius)
shift_contact = contact_shift(a_well, 1.0)
deviation = abs(shift_full / shift_contact - 1)
deviation_half = abs(trapped_shift(radius / 2)
                     / contact_shift(a_well / 2, 1.0) - 1)
assert deviation < 0.005                     # next order in a/trap length
assert deviation_half < 0.6 * deviation      # and it vanishes with a
assert abs(shift_full / contact_shift(a_well, 3.0) - 1) < 0.005
# The same well with an infinitely heavy nucleus does not have length b.
a_heavy = well_length(WELL_PHASE * np.sqrt(2), radius)
assert abs(a_heavy / (2 * a_well) - 1) > 0.3
# For a weak well it does.
weak = 0.02
weak_quotient = well_length(weak * np.sqrt(2), 1.0) / well_length(weak, 1.0)
assert abs(weak_quotient - 2) < 1e-3


# ---- Free recoil: golden rule with b, integrated over laboratory angles
def recoil_ratio(A):
    def integrand(c):
        p = (c + np.sqrt(c * c + A * A - 1)) / (A + 1)    # k'/k
        return 0.5 * p / abs(1 + 1 / A - c / (A * p))
    lowest = 0.0 if A == 1 else -1.0     # equal masses: no backscattering
    return quad(integrand, lowest, 1)[0]


for A in (1.0, 2.0, 12.0):
    assert abs(recoil_ratio(A) - free_ratio(A)) < 1e-7

# ---- Oscillator matrix elements from a diagonalized position operator
size = 90
off = np.sqrt(np.arange(1, size) / 2.0)
levels, vectors = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))


def excitation_probability(n, q):
    amplitude = np.sum(vectors[n] * vectors[0] * np.exp(1j * q * levels))
    return abs(amplitude)**2


q_total = 2.0
q_axes = q_total * np.array([1, 2, 2]) / 3.0
x_test = q_total**2 / 2
for N in range(6):
    summed = sum(excitation_probability(i, q_axes[0])
                 * excitation_probability(j, q_axes[1])
                 * excitation_probability(N - i - j, q_axes[2])
                 for i in range(N + 1) for j in range(N + 1 - i))
    poisson = np.exp(-x_test) * x_test**N / factorial(N)
    assert abs(summed - poisson) < 1e-10


def ratio_from_angles(eps, A):
    """Golden rule summed over final states and scattering angles."""
    nodes, weights = np.polynomial.legendre.leggauss(60)
    k = np.sqrt(2 * eps / A)
    total = 0.0
    for N in range(int(eps) + 1):
        k_out = np.sqrt(2 * (eps - N) / A)
        for c, w in zip(nodes, weights):
            q = np.sqrt(k * k + k_out * k_out - 2 * k * k_out * c)
            total += 0.5 * w * k_out / k * excitation_probability(N, q)
    return total


def ratio_from_poisson(eps, A, points=400000):
    """Integral over x of the probability that N is kinematically allowed."""
    x = (np.arange(points) + 0.5) * (4 * eps / A) / points
    N_top = np.floor(2 * np.sqrt(eps * A * x) - A * x)
    return gammaincc(np.maximum(N_top, 0) + 1, x).mean()


m_n, m_p = const.m_n, const.m_p
A_p = m_p / m_n
for A in (A_p, 2.0):
    for eps in (0.4, 1.3, 2.3, 4.6):
        assert abs(ratio_from_angles(eps, A) - total_ratio(eps, A)) < 1e-8
        assert abs(ratio_from_poisson(eps, A) - total_ratio(eps, A)) < 1e-4

# ---- Limits at low and high energy
assert abs(total_ratio(0.001, A_p) - (1 - 0.002 / A_p)) < 1e-5
for A in (A_p, 2.0, 12.0):
    assert abs(total_ratio(400.37, A) / free_ratio(A) - 1) < 3e-3

# ---- Worked example
barn = 1e-28
sigma_b = 82.0
quantum_eV = 0.1
sigma_free = sigma_b * free_ratio(A_p)
omega = quantum_eV * const.e / const.hbar
b_rms = np.sqrt(sigma_b * barn / (4 * np.pi))
a_rms = b_rms * A_p / (A_p + 1)
osc_length = np.sqrt(const.hbar / (m_p * omega))
k_top = np.sqrt(2 * m_n * 10 * const.e) / const.hbar

print(f"proton/neutron mass ratio A = {A_p:.6f}")
print(f"reduced mass / neutron mass = {A_p / (A_p + 1):.6f}")
print(f"bound/free length ratio (A+1)/A = {(A_p + 1) / A_p:.6f}")
print(f"input bound cross-section = {sigma_b:.1f} barn")
print(f"free cross-section = {sigma_free:.2f} barn")
print(f"rms bound length = {b_rms * 1e15:.2f} fm")
print(f"rms free length = {a_rms * 1e15:.2f} fm")
print(f"input oscillator quantum = {quantum_eV:.2f} eV")
print(f"oscillator length sqrt(hbar/(M omega)) = {osc_length * 1e15:.0f} fm")
print(f"rms free length / oscillator length = {a_rms / osc_length:.2e}")
print(f"k times rms free length at 10 eV = {k_top * a_rms:.4f}")
print("Trap test, equal masses, lengths in sqrt(hbar/(mu omega)):")
print(f"  well radius = {radius:.4f}, free length a = {a_well:.6f}")
print(f"  level shift, full well = {shift_full:.6f} hbar omega")
print(f"  level shift, contact = {shift_contact:.6f} hbar omega")
print(f"  relative deviation = {deviation:.2e}")
print(f"  same with well radius and a halved = {deviation_half:.2e}")
print(f"  bound length b = 2a = {2 * a_well:.6f}")
print(f"  length of same well, infinite nuclear mass = {a_heavy:.6f}")
print(f"  weak well: infinite-mass length / a = {weak_quotient:.5f}")
print("Free recoil by angular quadrature, sigma/sigma_b:")
for A in (1.0, 2.0, 12.0):
    print(f"  A = {A:.0f}: {recoil_ratio(A):.6f}")
print("Proton in the well, scattering only: E (eV), E/hw, total (barn), elastic (barn)")
for E in (0.0001, 0.001, 0.01, 0.03, 0.05, 0.1, 0.12, 0.15, 0.2,
          0.25, 0.5, 1.0, 3.0, 10.0):
    parts = sigma_b * channel_ratios(E / quantum_eV, A_p)
    print(f"  {E:.4f}  {E / quantum_eV:.3f}  {parts.sum():.2f}"
          f"  {parts[0]:.3f}")

print("Ripples: E/hw window, lowest and highest total (barn)")
previous = np.inf
for start in (1, 3, 10, 30, 100):
    values = np.array([sigma_b * total_ratio(e, A_p)
                       for e in np.linspace(start, start + 1, 201)])
    largest = np.max(np.abs(values - sigma_free))
    assert largest < previous
    previous = largest
    print(f"  {start} to {start + 1}: {values.min():.2f}, {values.max():.2f}")

# The rebound above the first quantum is real, so the fall is not monotone.
assert total_ratio(1.2, A_p) > 1.2 * total_ratio(1.0, A_p)
print("every check passed")
```

Running it gives:

```
proton/neutron mass ratio A = 0.998623
reduced mass / neutron mass = 0.499656
bound/free length ratio (A+1)/A = 2.001378
input bound cross-section = 82.0 barn
free cross-section = 20.47 barn
rms bound length = 25.54 fm
rms free length = 12.76 fm
input oscillator quantum = 0.10 eV
oscillator length sqrt(hbar/(M omega)) = 20371 fm
rms free length / oscillator length = 6.27e-04
k times rms free length at 10 eV = 0.0089
Trap test, equal masses, lengths in sqrt(hbar/(mu omega)):
  well radius = 0.0020, free length a = 0.004185
  level shift, full well = 0.004729 hbar omega
  level shift, contact = 0.004722 hbar omega
  relative deviation = 1.45e-03
  same with well radius and a halved = 7.24e-04
  bound length b = 2a = 0.008370
  length of same well, infinite nuclear mass = 0.002229
  weak well: infinite-mass length / a = 2.00032
Free recoil by angular quadrature, sigma/sigma_b:
  A = 1: 0.250000
  A = 2: 0.444444
  A = 12: 0.852071
Proton in the well, scattering only: E (eV), E/hw, total (barn), elastic (barn)
  0.0001  0.001  81.84  81.836
  0.0010  0.010  80.38  80.379
  0.0100  0.100  67.57  67.567
  0.0300  0.300  47.72  47.720
  0.0500  0.500  35.42  35.418
  0.1000  1.000  20.10  20.099
  0.1200  1.200  27.51  16.920
  0.1500  1.500  25.31  13.614
  0.2000  2.000  20.13  10.232
  0.2500  2.500  23.26  8.188
  0.5000  5.000  20.26  4.094
  1.0000  10.000  20.37  2.047
  3.0000  30.000  20.44  0.682
  10.0000  100.000  20.46  0.205
Ripples: E/hw window, lowest and highest total (barn)
  1 to 2: 20.10, 27.51
  3 to 4: 20.18, 23.04
  10 to 11: 20.37, 21.28
  30 to 31: 20.44, 20.75
  100 to 101: 20.46, 20.55
every check passed
```
